# Why spin-dependent recombination signals are large and nearly independent of field: a program that tests the result

```python
"""
Spin-dependent recombination through intermediate pairs of spins a and b.

Result under test: saturating the resonance of spin a raises the
recombination rate R by the fraction
    S  = [S0 (1 + a p^2) + p^2 d/(q+d)] / (1 - p^2)
    S0 = q d / [(q+d)(d+Gam)],   a = (2d + 3 Gam)/(2d + Gam)
r_s, r_t : singlet and triplet recombination rates (r_t = 0 in S), q = r_s/4
d        : dissociation rate of a pair
w        : spin-flip rate of each spin, 1/T1 = 2w, Gam = 4w = 2/T1
p        : thermal polarization (up minus down) of each spin
W        : flip rate of spin a caused by the resonant drive
Pairs are supplied at rate G = 1.  Lepine's estimate is p^2/(1-p^2).
Rates are in 1/us, angular frequencies in rad/us.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

STATES = [(1, 1), (1, -1), (-1, 1), (-1, -1)]
SATURATED = 1e7


def populations(r_s, r_t, d, w, p, W):
    """Steady populations and recombination rates of the four product states."""
    m = np.zeros((4, 4))
    source = np.zeros(4)
    recomb = np.zeros(4)
    for i, (a, b) in enumerate(STATES):
        recomb[i] = r_t if a == b else 0.5 * (r_s + r_t)
        source[i] = (1 + a * p) * (1 + b * p) / 4
        m[i, i] -= recomb[i] + d
        for target, rate in (((-a, b), w * (1 - a * p) + W),
                             ((a, -b), w * (1 - b * p))):
            m[i, i] -= rate
            m[STATES.index(target), i] += rate
    return np.linalg.solve(m, -source), recomb


def recombination(*args):
    n, recomb = populations(*args)
    return n @ recomb


def signal_matrix(r_s, d, w, p):
    off = recombination(r_s, 0.0, d, w, p, 0.0)
    return recombination(r_s, 0.0, d, w, p, SATURATED) / off - 1


def signal_formula(r_s, d, w, p):
    q, gam = r_s / 4, 4 * w
    s0 = q * d / ((q + d) * (d + gam))
    a = (2 * d + 3 * gam) / (2 * d + gam)
    return (s0 * (1 + a * p**2) + p**2 * d / (q + d)) / (1 - p**2)


# Density-matrix description in the frame rotating with spin a
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
one2, one4 = np.eye(2), np.eye(4)
spin_a = [np.kron(s, one2) for s in (sx, sy, sz)]
spin_b = [np.kron(one2, s) for s in (sx, sy, sz)]
dot = sum(u @ v for u, v in zip(spin_a, spin_b))
singlet = one4 / 4 - dot


def recombination_quantum(r_s, d, w, p, delta, omega1, exchange=0.0):
    """delta: Larmor difference, omega1: nutation frequency of the drive."""
    h = delta * spin_b[2] + omega1 * (spin_a[0] + spin_b[0]) + exchange * dot
    decay = r_s * singlet + d * one4
    lio = np.zeros((16, 16), complex)
    for s in (spin_a, spin_b):
        raising = s[0] + 1j * s[1]
        for jump, rate in ((raising, w * (1 + p)),
                           (raising.conj().T, w * (1 - p))):
            lio += rate * np.kron(jump, jump.conj())
            decay = decay + rate * jump.conj().T @ jump
    lio += -1j * (np.kron(h, one4) - np.kron(one4, h.T))
    lio -= 0.5 * (np.kron(decay, one4) + np.kron(one4, decay.T))
    single = np.diag([1 + p, 1 - p]) / 2
    rho = np.linalg.solve(lio, -np.kron(single, single).reshape(16).astype(complex))
    return r_s * np.trace(singlet @ rho.reshape(4, 4)).real


# Test 1: full signal formula against the rate matrix, random parameters
rng = np.random.default_rng(3)
worst = 0.0
for _ in range(200):
    r_s, d = rng.uniform(0.4, 12), rng.uniform(0.1, 3)
    w, p = rng.uniform(0.0, 1), rng.uniform(-0.6, 0.6)
    ratio = signal_matrix(r_s, d, w, p) / signal_formula(r_s, d, w, p)
    worst = max(worst, abs(ratio - 1))
assert worst < 1e-4   # finite saturating rate and rounding

# Test 2: the signal measures the spin correlation of the stored pairs
r_s, d, w, p = 3.0, 1.0, 0.25, 0.3
q = r_s / 4
n_off, _ = populations(r_s, 0.0, d, w, p, 0.0)
corr = n_off[0] + n_off[3] - n_off[1] - n_off[2]
gain = (recombination(r_s, 0.0, d, w, p, SATURATED)
        - recombination(r_s, 0.0, d, w, p, 0.0))
assert abs(gain / (d * q * corr / (q + d)) - 1) < 1e-5

# Test 3: unpolarized spins, both channels open, either one faster
for r_s3, r_t3 in ((3.0, 0.4), (0.3, 2.0)):
    dlt, k3, gam3 = (r_t3 - r_s3) / 4, (r_s3 + 3 * r_t3) / 4 + d, 4 * w
    gain = (recombination(r_s3, r_t3, d, w, 0.0, SATURATED)
            - recombination(r_s3, r_t3, d, w, 0.0, 0.0))
    expected = d * dlt**2 / (k3 * (k3 * (k3 + gam3) - dlt**2))
    assert gain > 0 and abs(gain / expected - 1) < 1e-4

# Test 4: growth of the signal with the drive rate
k, gam = q + d, 4 * w
r_off = recombination(r_s, 0.0, d, w, 0.0, 0.0)
r_sat = recombination(r_s, 0.0, d, w, 0.0, SATURATED)
for W in (0.1, 1.0, 10.0):
    part = (recombination(r_s, 0.0, d, w, 0.0, W) - r_off) / (r_sat - r_off)
    assert abs(part - 2 * W / (2 * W + k + gam - q**2 / k)) < 1e-5

# Test 5: Lepine limit, loss of memory, slow dissociation, ceiling
lepine_test = p**2 / (1 - p**2)
assert abs(signal_matrix(1e-4, d, w, p) / lepine_test - 1) < 1e-2
no_memory = signal_matrix(r_s, d, 1e3, p)
assert abs(no_memory / (lepine_test * d / (q + d)) - 1) < 1e-2
assert signal_matrix(r_s, 1e-4, w, 0.0) < 1e-3
assert signal_matrix(400.0, 1.0, 1e-4, 0.0) > 0.98

# Test 6: density matrix against the formula (small parameters k/omega1,
# omega1/delta, exchange/delta and exchange/omega1 limit the agreement;
# exchange splits the line of spin a, and the drive must cover both parts)
for pol in (0.0, 0.3):
    off = recombination_quantum(r_s, d, w, pol, 2e4, 0.0, 5.0)
    on = recombination_quantum(r_s, d, w, pol, 2e4, 300.0, 5.0)
    assert abs(off / recombination(r_s, 0.0, d, w, pol, 0.0) - 1) < 1e-3
    assert abs((on / off - 1) / signal_formula(r_s, d, w, pol) - 1) < 3e-3

# Test 7: equivalent spins without relaxation give no signal
off = recombination_quantum(r_s, d, 0.0, 0.0, 0.0, 0.0, 5.0)
on = recombination_quantum(r_s, d, 0.0, 0.0, 0.0, 300.0, 5.0)
equivalent_signal = on / off - 1
assert abs(equivalent_signal) < 1e-9

# Worked example
r_s, d, t1, temperature = 0.01, 1.0, 2.0, 300.0
hyperfine_mT, drive_mT = 3.0, 0.1
g = abs(const.physical_constants["electron g factor"][0])
mu_b = const.physical_constants["Bohr magneton"][0]
w, q, gam = 1 / (2 * t1), r_s / 4, 2 / t1
k = q + d


def polarization(field):
    return -np.tanh(g * mu_b * field / (2 * const.k * temperature))


s0 = signal_formula(r_s, d, w, 0.0)
assert abs(signal_matrix(r_s, d, w, 0.0) / s0 - 1) < 1e-4
n_off, _ = populations(r_s, 0.0, d, w, 0.0, 0.0)
total = n_off.sum()
parallel = (n_off[0] + n_off[3]) / total
yield_off = recombination(r_s, 0.0, d, w, 0.0, 0.0)
yield_on = recombination(r_s, 0.0, d, w, 0.0, SATURATED)

print(f"singlet recombination rate r_S = {r_s} 1/us")
print(f"mean recombination rate q = r_S/4 = {q} 1/us")
print(f"dissociation rate d = {d} 1/us")
print(f"spin relaxation time T1 = {t1} us; Gam = 2/T1 = {gam} 1/us")
print(f"temperature = {temperature} K; g = {g:.5f}")
print("Unpolarized pairs (p = 0):")
print(f"  parallel fraction, drive off = {parallel:.6f}")
print(f"  correlation C/N, drive off = {2 * parallel - 1:.4e}")
print(f"  recombined fraction, drive off = {yield_off:.6e}")
print(f"  recombined fraction, saturated = {yield_on:.6e}")
print(f"  factor q/(q+d) = {q / k:.5e}")
print(f"  factor d/(d+Gam) = {d / (d + gam):.4f}")
print(f"  pair signal S0 = {s0:.4e}")
w_half = (k + gam - q**2 / k) / 2
print(f"  drive flip rate for half signal = {w_half:.4f} 1/us")

print("Field dependence (signals are fractions of R):")
for field in (0.1, 0.34, 1.0, 3.4, 10.0):
    p = polarization(field)
    lepine = p**2 / (1 - p**2)
    s = signal_formula(r_s, d, w, p)
    print(f"  B = {field:5.2f} T: |p| = {abs(p):.3e}, Lepine = {lepine:.3e}, "
          f"S = {s:.4e}, S/Lepine = {s / lepine:.3g}, "
          f"S/S0-1 = {100 * (s / s0 - 1):.3g} %")

p_cross = np.sqrt(q / (d + gam))
b_cross = 2 * const.k * temperature * np.arctanh(p_cross) / (g * mu_b)
s_cross = signal_matrix(r_s, d, w, polarization(b_cross))
assert abs(s_cross / (2 * s0) - 1) < 1e-2
print(f"field of equal contributions = {b_cross:.2f} T, |p| = {p_cross:.4f}")
print(f"  signal there / S0 = {s_cross / s0:.4f}")

best = minimize_scalar(lambda x: -signal_matrix(r_s, np.exp(x), w, 0.0),
                       bounds=(-8, 3), method="bounded")
d_best, s_best = np.sqrt(q * gam), 1 / (1 + np.sqrt(gam / q))**2
assert abs(np.exp(best.x) / d_best - 1) < 2e-2   # flat maximum
assert abs(-best.fun / s_best - 1) < 1e-3
print(f"best dissociation rate = {d_best:.4f} 1/us, S0 there = {s_best:.4e}")

# The same example from the density matrix with a coherent drive
per_mT = g * mu_b / const.hbar * 1e-3 * 1e-6
delta, omega1 = hyperfine_mT * per_mT, drive_mT * per_mT
p = polarization(0.34)
off = recombination_quantum(r_s, d, w, p, delta, 0.0)
on = recombination_quantum(r_s, d, w, p, delta, omega1)
s_quantum = on / off - 1
s_rate = signal_formula(r_s, d, w, p)
# the finite drive leaves the resonance about one percent short of saturation
assert abs(s_quantum / s_rate - 1) < 0.025
print("Density matrix at 0.34 T:")
print(f"  hyperfine difference = {hyperfine_mT} mT = {delta:.1f} rad/us")
print(f"  rotating drive field = {drive_mT} mT = {omega1:.2f} rad/us")
print(f"  signal = {s_quantum:.4e}; ratio to formula = {s_quantum / s_rate:.4f}")
print(f"equivalent spins without relaxation: |signal| below 1e-9 is {abs(equivalent_signal) < 1e-9}")
print(f"largest relative deviation, 200 random cases = {worst:.1e}")
print("all tests passed")
```

Output:

```
singlet recombination rate r_S = 0.01 1/us
mean recombination rate q = r_S/4 = 0.0025 1/us
dissociation rate d = 1.0 1/us
spin relaxation time T1 = 2.0 us; Gam = 2/T1 = 1.0 1/us
temperature = 300.0 K; g = 2.00232
Unpolarized pairs (p = 0):
  parallel fraction, drive off = 0.500624
  correlation C/N, drive off = 1.2484e-03
  recombined fraction, drive off = 2.490660e-03
  recombined fraction, saturated = 2.493766e-03
  factor q/(q+d) = 2.49377e-03
  factor d/(d+Gam) = 0.5000
  pair signal S0 = 1.2469e-03
  drive flip rate for half signal = 1.0012 1/us
Field dependence (signals are fractions of R):
  B =  0.10 T: |p| = 2.242e-04, Lepine = 5.025e-08, S = 1.2469e-03, S/Lepine = 2.48e+04, S/S0-1 = 0.00403 %
  B =  0.34 T: |p| = 7.622e-04, Lepine = 5.809e-07, S = 1.2475e-03, S/Lepine = 2.15e+03, S/S0-1 = 0.0466 %
  B =  1.00 T: |p| = 2.242e-03, Lepine = 5.025e-06, S = 1.2519e-03, S/Lepine = 249, S/S0-1 = 0.403 %
  B =  3.40 T: |p| = 7.621e-03, Lepine = 5.809e-05, S = 1.3050e-03, S/Lepine = 22.5, S/S0-1 = 4.66 %
  B = 10.00 T: |p| = 2.241e-02, Lepine = 5.026e-04, S = 1.7499e-03, S/Lepine = 3.48, S/S0-1 = 40.3 %
field of equal contributions = 15.78 T, |p| = 0.0354
  signal there / S0 = 2.0046
best dissociation rate = 0.0500 1/us, S0 there = 2.2676e-03
Density matrix at 0.34 T:
  hyperfine difference = 3.0 mT = 528.3 rad/us
  rotating drive field = 0.1 mT = 17.61 rad/us
  signal = 1.2319e-03; ratio to formula = 0.9876
equivalent spins without relaxation: |signal| below 1e-9 is True
largest relative deviation, 200 random cases = 3.5e-07
all tests passed
```
